# Energy curvature, orbital energy error and the missing discontinuity

## 1. Definitions and the statement to be proved

The nuclei are fixed. The Kohn–Sham spin orbitals $\phi_i(x)$, with $x=(\mathbf r,\sigma)$, are real, orthonormal, of definite spin, and expanded in a finite basis. An integral over $x$ includes the spin sum. For occupations $0\le n_i\le 1$ the energy and the density are

$$E=\sum_i n_i\langle\phi_i|h|\phi_i\rangle+E_{\rm Hxc}[\rho],\qquad \rho=\sum_i n_i\phi_i^2 . \tag{1}$$

Here $h$ is the kinetic energy plus the external potential, and $E_{\rm Hxc}$ is the Hartree plus exchange-correlation energy. A self-consistent solution obeys

$$h_s\phi_i=\varepsilon_i\phi_i,\qquad h_s=h+v,\qquad v=\frac{\delta E_{\rm Hxc}}{\delta\rho}, \tag{2}$$

with no constant added to $v$. The kernel $f_{\rm Hxc}(x,x')=\delta v(x)/\delta\rho(x')$ is symmetric. We write it as $K$ and keep the letter $f$ for an occupation. For densities and potentials, $\langle a|b\rangle=\int ab\,dx$, and kernels act as integral operators.

Start from a solution with $N$ electrons and all occupations 0 or 1. Two branches leave it.

- On the **removal branch** (subscript $-$), the highest occupied spin orbital H has occupation $f$, and there are $N-1+f$ electrons.
- On the **addition branch** (subscript $+$), the lowest empty spin orbital L has occupation $f$, and there are $N+f$ electrons.

The other occupations stay fixed, and the orbitals are self-consistent at each $f$. The partly filled orbital is called F on either branch, and its density is $\rho_F=\phi_F^2$. Its eigenvalue $\varepsilon_F$ is written $\varepsilon_-(f)$ or $\varepsilon_+(f)$ when the branch matters. The frontier eigenvalues of the $N$-electron system are $\varepsilon_H=\varepsilon_-(1)$ and $\varepsilon_L=\varepsilon_+(0)$. A prime on a function of $f$ means $d/df$, and the **curvature** is $C=E''$.

The ionisation energy and the electron affinity are the functional's own energy differences,

$$I=E_-(0)-E_-(1),\qquad A=E_+(0)-E_+(1). \tag{3}$$

Two premises hold throughout.

- **S1.** $E_{\rm Hxc}$ is an explicit functional of the density with three continuous derivatives, also where the particle number passes through $N$.
- **S2.** The branches meet in the same $N$-electron solution. On $0\le f\le1$ the orbitals are differentiable and $E$ has three continuous derivatives, taken one-sided at the ends.

Define the pair densities $p_{ij}=\phi_i\phi_j$ and the response function at fixed occupations,

$$\chi_s=2\sum_{i<j}\frac{n_i-n_j}{\varepsilon_i-\varepsilon_j}\,|p_{ij}\rangle\langle p_{ij}| , \tag{4}$$

where the sum runs over pairs of equal spin and different occupation. Each route will prove the following four statements. The curvature is

$$C=\frac{d\varepsilon_F}{df}=\langle\rho_F|(1-K\chi_s)^{-1}K|\rho_F\rangle . \tag{5}$$

The frontier eigenvalues miss the energy differences by half a curvature,

$$I=-\varepsilon_H+\tfrac12\bar C_-,\qquad A=-\varepsilon_L-\tfrac12\bar C_+ , \tag{6}$$

where $\bar C_\pm$ is a mean value of $C_\pm(f)$ on its branch. The two gaps are related by

$$I-A=\varepsilon_L-\varepsilon_H+\tfrac12(\bar C_-+\bar C_+). \tag{7}$$

At half occupation the remaining error is a third derivative of the energy,

$$I=-\varepsilon_-(\tfrac12)-\tfrac1{24}C_-'(\xi_-),\qquad A=-\varepsilon_+(\tfrac12)-\tfrac1{24}C_+'(\xi_+), \tag{8}$$

for some points $\xi_\pm$ between 0 and 1.

## 2. Route A: differentiate the Kohn–Sham equations

This route follows the eigenvalue along a branch and then integrates it. It assumes that levels of the same spin are nondegenerate and that $1-K\chi_s$ has an inverse.

### A1. The slope

> **Predict.** Changing $f$ changes one occupation and every orbital. Which of these changes survives in $dE/df$?

The density changes for both reasons:

$$\rho'=\rho_F+2\sum_i n_i\phi_i\phi_i' . \tag{9}$$

Differentiate (1), using $dE_{\rm Hxc}/df=\langle v|\rho'\rangle$. The terms in $h$ and $v$ combine into $h_s$:

$$E'=\langle\phi_F|h_s|\phi_F\rangle+2\sum_i n_i\langle\phi_i'|h_s|\phi_i\rangle .$$

By (2), each term of the sum contains $2\varepsilon_i\langle\phi_i'|\phi_i\rangle$. This is $\varepsilon_i$ times the derivative of a norm that is fixed at 1, so it vanishes. The change of occupation survives and gives Janak's theorem,

$$E'(f)=\varepsilon_F(f). \tag{10}$$

A second derivative gives $C=\varepsilon_F'$.

### A2. The response of the orbitals

> **Predict.** The orbital changes dropped out of the slope. Do they also drop out of the curvature?

Since $h$ does not depend on $f$, we have $h_s'=v'$. First-order perturbation theory for nondegenerate levels gives

$$\varepsilon_F'=\langle\rho_F|v'\rangle,\qquad \phi_i'=\sum_{j\ne i}\phi_j\,\frac{\langle p_{ij}|v'\rangle}{\varepsilon_i-\varepsilon_j},$$

with $j$ running over the spin of $i$. Insert $\phi_i'$ into (9). Each pair appears twice, once with the factor $n_i/(\varepsilon_i-\varepsilon_j)$ and once with $n_j/(\varepsilon_j-\varepsilon_i)$. Pairs of equal occupation cancel, and the others add up to (4):

$$\rho'=\rho_F+\chi_s v' . \tag{11}$$

The orbital changes therefore stay in the curvature. They enter $\rho'$, which determines $v'$ and hence $\varepsilon_F'$.

### A3. Closing the loop

> **Predict.** The potential responds to the density, and the density responds to the potential. What single equation does $v'$ obey?

The chain rule gives $v'=K\rho'$. With (11),

$$v'=K\rho_F+K\chi_s v',\qquad\text{so}\qquad v'=(1-K\chi_s)^{-1}K\rho_F .$$

Substituting this in $\varepsilon_F'=\langle\rho_F|v'\rangle$ proves (5). The quantities $\rho_F$, $K$ and $\chi_s$ are all evaluated at the occupation $f$ in question.

### A4. From slopes to energy differences

> **Predict.** If $C$ varies along the removal branch, which end should count more in $I+\varepsilon_H$: the cation or the neutral system?

By (3) and (10), $I=-\int_0^1\varepsilon_-\,df$ and $A=-\int_0^1\varepsilon_+\,df$. Integrate by parts, choosing the antiderivative of 1 so that the boundary term falls at $N$ electrons. That antiderivative is $f$ for removal and $f-1$ for addition:

$$\int_0^1\varepsilon_-\,df=\varepsilon_H-\int_0^1 fC_-\,df,\qquad \int_0^1\varepsilon_+\,df=\varepsilon_L+\int_0^1(1-f)C_+\,df .$$

These are the relations (6), with

$$\bar C_-=2\int_0^1 fC_-\,df,\qquad \bar C_+=2\int_0^1(1-f)C_+\,df . \tag{12}$$

Both weights are non-negative and integrate to 1, so $\bar C_\pm$ are mean values, and a constant curvature equals its mean. Both weights are largest at the $N$-electron end. Subtracting the two relations (6) gives (7).

To state what "nearly constant" means, let $B_\pm$ be the maximum of $|C_\pm'|$ on the branch. Then $|C_-(f)-C_-(1)|\le B_-(1-f)$ and $|C_+(f)-C_+(0)|\le B_+f$. Since $\int_0^1f(1-f)\,df=1/6$,

$$\left|I+\varepsilon_H-\tfrac12C_-(1)\right|\le\tfrac16B_-,\qquad \left|A+\varepsilon_L+\tfrac12C_+(0)\right|\le\tfrac16B_+ . \tag{13}$$

### A5. Half occupation

> **Predict.** For constant $C$ the eigenvalue is linear in $f$. At which occupation does it equal its average over the branch?

A linear function equals its average at the midpoint. For general $C$, split the integral at $f=1/2$ and integrate each half by parts, with the antiderivatives $f$ and $f-1$:

$$\int_0^1\varepsilon_F\,df=\varepsilon_F(\tfrac12)-\int_0^{1/2}fC\,df+\int_{1/2}^1(1-f)C\,df .$$

A second integration by parts produces the boundary terms $-C(\tfrac12)/8$ and $+C(\tfrac12)/8$, which cancel. What remains is

$$\int_0^1\varepsilon_F\,df=\varepsilon_F(\tfrac12)+\int_0^1w\,C'\,df,\qquad w=\tfrac12\min(f,1-f)^2 . \tag{14}$$

The weight $w$ is non-negative and its integral is $1/24$. By the mean value theorem for integrals, the last term is $C'(\xi)/24$ at some point $\xi$. This proves (8).

## 3. Route B: minimise a quadratic energy

This route expands the total energy in trial orbitals and minimises it. It uses neither Janak's theorem nor perturbation theory for eigenvalues. It assumes that, within each spin, an orbital of larger occupation has a lower eigenvalue. It also assumes that the solution is a minimum with a positive definite Hessian for rotations between orbitals of different occupation.

### B1. The trial states

Fix $f$ with $0<f<1$ and use its orbitals as the basis. In this basis $h_s$ is diagonal, and so is the density matrix $n={\rm diag}(n_i)$. Raise the occupation of F by $\delta$ and rotate the orbitals:

$$\tilde\phi_i=\sum_j(e^{\kappa})_{ji}\,\phi_j .$$

The matrix $\kappa$ is real and antisymmetric, so orthonormality is kept. Rotations among orbitals of equal occupation leave the density matrix unchanged and are omitted. Label each remaining pair of equal spin by $\mu=(i,j)$ with $n_i>n_j$, and put $\kappa_{ji}=-\kappa_{ij}=\theta_\mu$.

With $\Pi$ the projector on F, the trial density matrix is $e^\kappa(n+\delta\,\Pi)e^{-\kappa}$. Through second order in $\delta$ and $\theta$, its change is

$$\Delta\gamma=\delta\,\Pi+[\kappa,n]+\delta\,[\kappa,\Pi]+\tfrac12[\kappa,[\kappa,n]] .$$

Expand $E_{\rm Hxc}$ in (1) about the reference density. Its linear term joins $h$ to form $h_s$, so through second order

$$\Delta E={\rm Tr}(h_s\Delta\gamma)+\tfrac12\langle\Delta\rho|K|\Delta\rho\rangle . \tag{15}$$

### B2. The quadratic form

> **Predict.** Which of the four terms in $\Delta\gamma$ contribute to the trace? Recall that $h_s$ is diagonal.

The trace picks out diagonal elements. The commutator of $\kappa$ with a diagonal matrix has none, so the second and third terms drop out. The first term gives $\varepsilon_F\delta$. From $[\kappa,n]_{ji}=\kappa_{ji}(n_i-n_j)$, the fourth has the diagonal elements

$$\tfrac12[\kappa,[\kappa,n]]_{ii}=\sum_j\kappa_{ji}^2\,(n_j-n_i).$$

Each pair thus moves $\theta_\mu^2(n_i-n_j)$ electrons from level $i$ to level $j$, and

$${\rm Tr}(h_s\Delta\gamma)=\varepsilon_F\delta+\sum_\mu\theta_\mu^2(n_i-n_j)(\varepsilon_j-\varepsilon_i).$$

The kernel term of (15) is already quadratic, so the first-order density change suffices in it:

$$\Delta\rho=\delta\,\rho_F+\sum_\mu 2(n_i-n_j)\,\theta_\mu\,p_{ij}.$$

Introduce the amplitudes $u_\mu$ and a diagonal matrix $D$, whose entries are positive by the assumed level order:

$$u_\mu=2(n_i-n_j)\theta_\mu,\qquad D_\mu=\frac{\varepsilon_j-\varepsilon_i}{2(n_i-n_j)} .$$

Let $P$ map amplitudes to densities, $Pu=\sum_\mu u_\mu p_{ij}$. Equation (15) becomes

$$\Delta E=\varepsilon_F\delta+\tfrac12u^{T}Du+\tfrac12\langle\delta\rho_F+Pu|K|\delta\rho_F+Pu\rangle , \tag{16}$$

in which $\delta\rho_F$ is the product of $\delta$ and $\rho_F$.

### B3. The minimum

> **Predict.** Frozen orbitals correspond to $u=0$. Can relaxation raise the curvature above its frozen value?

Define the Hessian $M=D+P^TKP$ and the vector $b=P^TK\rho_F$. The part of (16) that depends on $u$ is $\tfrac12u^TMu+\delta\,b^Tu$. Because $M$ is positive definite, this part has its minimum at $u=-\delta M^{-1}b$. The minimiser is of order $\delta$, so the cubic terms left out of (16) change the minimum at order $\delta^3$. Hence

$$E(f+\delta)=E(f)+\varepsilon_F\delta+\tfrac12\left(\langle\rho_F|K|\rho_F\rangle-b^TM^{-1}b\right)\delta^2+O(\delta^3).$$

Reading off the Taylor coefficients gives $E'=\varepsilon_F$ and

$$C=\langle\rho_F|K|\rho_F\rangle-b^TM^{-1}b . \tag{17}$$

The subtracted term is non-negative, so relaxation cannot raise the curvature. If $K$ is positive semidefinite, both quadratic terms of (16) are non-negative for every $u$, and then

$$0\le C\le\langle\rho_F|K|\rho_F\rangle . \tag{18}$$

### B4. The closed form

> **Predict.** Equation (17) inverts a matrix of orbital pairs, while (5) inverts an operator on functions of $x$. Which combination of $P$ and $D$ links them?

Comparison with (4) shows that $\chi_s=-PD^{-1}P^T$. Write (17) as $C=\langle\rho_F|W|\rho_F\rangle$ with $W=K-KPM^{-1}P^TK$. Multiply out, using $P^TKP=M-D$:

$$(1-K\chi_s)W=K+KP\left[D^{-1}-M^{-1}-D^{-1}(M-D)M^{-1}\right]P^TK=K ,$$

since the bracket vanishes. Sylvester's determinant identity gives

$$\det(1-K\chi_s)=\det(1+D^{-1}P^TKP)=\frac{\det M}{\det D}>0 .$$

The inverse therefore exists, $W=(1-K\chi_s)^{-1}K$, and (5) follows. By S2, the slope and the curvature extend to the ends of each branch by continuity.

### B5. Steps of one electron

> **Predict.** Expand the energy about $N$ electrons with the steps $-1$ and $+1$. Why does the curvature enter $I$ and $A$ with opposite signs?

Taylor's theorem with the Lagrange remainder gives, for some interior points $\eta_\pm$,

$$E_-(0)=E_-(1)-\varepsilon_H+\tfrac12C_-(\eta_-),\qquad E_+(1)=E_+(0)+\varepsilon_L+\tfrac12C_+(\eta_+).$$

The quadratic term has the same sign in both expansions. By (3), the cation energy enters $I$ with a plus sign and the anion energy enters $A$ with a minus sign. This proves (6) with $\bar C_\pm=C_\pm(\eta_\pm)$, and subtraction proves (7). Carried one order further, the expansions contain $C_-(1)/2$ and $C_+(0)/2$, with remainders of magnitude at most $B_\pm/6$. That is (13).

Finally, expand about $f=1/2$ with the steps $\pm1/2$. The quadratic terms are both $C(\tfrac12)/8$ and cancel in the difference:

$$E(1)-E(0)=\varepsilon_F(\tfrac12)+\tfrac1{48}\left[C'(\zeta_1)+C'(\zeta_2)\right],$$

with one point $\zeta$ in each half of the branch. Since $C'$ is continuous, the average of these two values is attained at some point $\xi$. This proves (8).

## 4. The missing discontinuity

Define the derivative discontinuity as the jump in the slope of the energy at $N$, minus the eigenvalue gap $\varepsilon_L-\varepsilon_H$.

> **Predict.** How large is this discontinuity for a functional that obeys S1 and S2?

It is zero. The density is continuous through $N$, so $v$ is continuous, and both branches end on the same operator $h_s$. The slope is $\varepsilon_H$ just below $N$ and $\varepsilon_L$ just above it. The eigenvalue gap accounts for the whole jump.

The ensemble theorem of Perdew, Parr, Levy and Balduz sets a different requirement. At zero temperature, if the ground-state energies are convex in the integer particle number, the ensemble energy between adjacent integers is the straight line joining them. Its slopes are $-I$ below $N$ and $-A$ above, and the jump is $I-A$.

To make the energy (1) straight while keeping its integer values, add on each branch

$$G(f)=(1-f)E(0)+fE(1)-E(f).$$

For constant curvature this is $G=\tfrac12Cf(1-f)$. For any curvature, (6) gives its slopes at $N$ electrons:

$$G_-'(1)=-I-\varepsilon_H=-\tfrac12\bar C_-,\qquad G_+'(0)=-A-\varepsilon_L=\tfrac12\bar C_+ .$$

The added term has a kink at $N$, of size

$$\Delta=\tfrac12(\bar C_-+\bar C_+)=(I-A)-(\varepsilon_L-\varepsilon_H). \tag{19}$$

This is the discontinuity that the smooth functional lacks, measured against its own integer energies. With positive mean curvatures, $\varepsilon_H$ lies above $-I$ and $\varepsilon_L$ lies below $-A$. The two orbital energy errors then add up to $\Delta$.

## 5. A model of a water molecule

Take a three-orbital model for a molecule of the process gas water vapour. All its parameters are assumed, and its results are the model's, not those of real water.

Centre 1 stands for the oxygen atom and centre 2 for the two hydrogen atoms together. Centre 1 carries an uncoupled nonbonding orbital of energy $e_n$. Each centre also carries one bond-forming orbital, of energy $e_c-d/2$ on centre 1 and $e_c+d/2$ on centre 2. These two are coupled by the matrix element $-t$. The neutral model has $N=4$.

The density is the pair of electron numbers on the centres, summed over spin. Let $q_1$ and $q_2$ be their excesses over 3 and 1, and put $q=q_1+q_2$ and $m=q_1-q_2$. Choose

$$E_{\rm Hxc}=\tfrac12U(q_1^2+q_2^2)=\tfrac14U(q^2+m^2),$$

so that $K$ is $U$ times the $2\times2$ unit matrix. The assumed values are $e_n$ = −9 eV, $e_c$ = −5 eV, $d$ = 6 eV, $t$ = 4 eV and $U$ = 8 eV.

Give the bonding orbital the weights $(1+z)/2$ and $(1-z)/2$ on centres 1 and 2. The antibonding orbital has the reversed weights. Let $n_{\rm nb}$ be the nonbonding occupation, and let $S$ and $\nu$ be the sum and the difference of the bonding and antibonding occupations, all summed over spin. Then (1) becomes

$$E=n_{\rm nb}e_n+Se_c-\nu\left(\tfrac12zd+t\sqrt{1-z^2}\right)+\tfrac14U(q^2+m^2).$$

| Branch | F | $n_{\rm nb}$ | $S$ | $\nu$ | $q$ | $m$ |
|---|---|---|---|---|---|---|
| Removal | nonbonding | $1+f$ | $2$ | $2$ | $f-1$ | $f-1+2z$ |
| Addition | antibonding | $2$ | $2+f$ | $2-f$ | $f$ | $(2-f)z$ |

The condition $\partial E/\partial z=0$ reads

$$\frac{2tz}{\sqrt{1-z^2}}=d-Um . \tag{20}$$

The nonbonding eigenvalue is $e_n+U(q+m)/2$. The bonding and antibonding eigenvalues are $e_c+Uq/2\mp R/2$, with $R=2t/\sqrt{1-z^2}$.

> **Predict.** Relaxation moves charge between the centres but conserves the total. Which part of the curvature can it reduce?

Write $\rho_F=\tfrac12(1,1)+\tfrac12s(1,-1)$, where $s=1$ for removal and $s=-z$ for addition. The bonding–antibonding pair density is $\tfrac12\sqrt{1-z^2}\,(1,-1)$, and pair densities involving the nonbonding orbital vanish. By (4), $\chi_s$ has the eigenvalue 0 on $(1,1)$ and $-\nu(1-z^2)/R$ on $(1,-1)$. Equation (5) gives

$$C=\frac U2\left(1+\frac{s^2}{1+g}\right),\qquad g=\frac{U\nu\,(1-z^2)^{3/2}}{2t}. \tag{21}$$

Relaxation divides the contribution of the charge imbalance by $1+g$ and leaves the contribution $U/2$ of the total charge unchanged.

The level order can now be checked. Differentiating (20) gives $m'=s/(1+g)$, and (20) makes $z$ positive on the addition branch, so $m$ is monotonic on each branch. At 3, 4 and 5 electrons the solutions satisfy $|e_n-e_c+Um/2|<t\le R/2$. The nonbonding level therefore stays between the other two along both branches. With $U>0$ this makes $D$ and $M$ positive definite, so both routes apply.

Solving (20) and evaluating (21) gives:

| Branch | $f$ | $z$ | $\varepsilon_F$ (eV) | $C$ (eV) |
|---|---|---|---|---|
| Removal | 0 | 0.548 | -12.618 | 5.842 |
| Removal | 1/2 | 0.404 | -9.767 | 5.581 |
| Removal | 1 | 0.247 | -7.021 | 5.419 |
| Addition | 0 | 0.247 | -0.872 | 4.087 |
| Addition | 1/2 | 0.295 | 1.186 | 4.150 |
| Addition | 1 | 0.362 | 3.291 | 4.289 |

At $N$ electrons, relaxation lowers the removal curvature from its frozen value $U$ to 5.42 eV. The integrals (12) give $\bar C_-$ = 5.527 eV and $\bar C_+$ = 4.130 eV.

> **Predict.** Use the table to estimate $I$ and $A$ in three ways: from the eigenvalues at $N$, with half the curvature at $N$ added or subtracted, and from half occupation. Which comes closest to the energy differences?

| Method | $I$ (eV) | $A$ (eV) | $I-A$ (eV) |
|---|---|---|---|
| Eigenvalues at $N$ | 7.021 | 0.872 | 6.149 |
| Corrected with the curvature at $N$ | 9.731 | -1.172 | 10.902 |
| Eigenvalues at $f=1/2$ | 9.767 | -1.186 | 10.953 |
| Energy differences (3) | 9.785 | -1.193 | 10.978 |

Half occupation comes closest for both quantities. It misses $I$ by 18 meV and $A$ by 7.8 meV, which are the magnitudes of the remainder in (14). The total-energy gap exceeds the eigenvalue gap by 4.829 eV. Half the sum of the mean curvatures is 4.829 eV, as (19) requires.

## 6. What each route assumes

> **Predict.** One route covers a self-consistent solution that is a saddle point. The other covers degenerate levels among the filled orbitals. Which is which?

**Both routes** assume fixed nuclei, a finite basis, real orbitals of definite spin, and the premises S1 and S2. S1 supplies the potential and the kernel and keeps the potential continuous at $N$. S2 supplies the derivatives in the remainders and joins the two branches. Both routes compare eigenvalues with the energy differences (3) of the same functional.

**Route A** assumes a solution of (2), nondegenerate levels within each spin, and an invertible $1-K\chi_s$. It uses no minimum property, so it covers saddle points that meet these conditions. Its integrations give the explicit weights in (12) and (14).

**Route B** assumes, for $0<f<1$, that $D$ and $M$ are positive definite. Pairs of equal occupation do not enter it, so it covers degeneracies among the filled orbitals and among the empty ones. It proves the invertibility that Route A assumes. It also gives the upper bound in (18), and the lower bound when $K$ is positive semidefinite. Its Taylor remainders place the mean curvatures at points that it does not locate.

**Neither route** assumes constant curvature in proving (5) to (8). Near-constancy enters when $\bar C_\pm$ is replaced by the curvature at $N$, which changes $I$ or $A$ by at most $B_\pm/6$. It also enters when the remainder in (8) is dropped, which changes them by at most $B_\pm/24$.